\section{Block recursion and the matrix continued fraction}
\label{app:block}

\subsection{Premises and conventions}

Let $H$ be a Hermitian one-electron Hamiltonian, written as a $D\times D$ matrix in an orthonormal basis of atomic orbitals, with $D$ finite. Choose $m$ orthonormal vectors and place them side by side as the columns of a $D\times m$ matrix $U_0$, so that $U_0^\dagger U_0=1$. For the five $d$ orbitals of one atom, $m=5$. The symbol $1$ denotes a unit matrix of the size required, and a scalar $E$ added to a matrix stands for $E$ times the unit matrix.

The Green function of the starting block is the $m\times m$ matrix
\begin{equation}
G(E)=U_0^\dagger (E-H)^{-1}U_0 ,
\label{eq:G}
\end{equation}
defined for every complex $E$ that is not an eigenvalue of $H$. Let $H|i\rangle=E_i|i\rangle$ with orthonormal $|i\rangle$, and let $|\alpha\rangle$ be the columns of $U_0$. Inserting the eigenvectors gives
\begin{equation}
G_{\alpha\beta}(E)=\sum_i\frac{\langle\alpha|i\rangle\langle i|\beta\rangle}{E-E_i}.
\label{eq:spectral}
\end{equation}
The matrix density of states per spin is
\begin{equation}
n_{\alpha\beta}(E)=\sum_i\langle\alpha|i\rangle\langle i|\beta\rangle\,\delta(E-E_i)
=\frac{i}{2\pi}\left[G(E+i0)-G(E+i0)^\dagger\right]_{\alpha\beta}.
\label{eq:n}
\end{equation}
The second form follows from $(x+i0)^{-1}-(x-i0)^{-1}=-2\pi i\,\delta(x)$ and $G(E^*)=G(E)^\dagger$. Its diagonal elements are $-\mathrm{Im}\,G_{\alpha\alpha}(E+i0)/\pi$, the projected densities of states. The matrix moments are
\begin{equation}
\mu_k=\int E^k n(E)\,dE=U_0^\dagger H^kU_0,\qquad \mu_0=1 .
\label{eq:mu}
\end{equation}

\subsection{The block recursion}

Set $U_{-1}=0$. Given $U_0,\dots,U_n$, define
\begin{equation}
A_n=U_n^\dagger HU_n,\qquad
R_{n+1}=HU_n-U_nA_n-U_{n-1}B_n^\dagger ,
\label{eq:R}
\end{equation}
where the last term is absent for $n=0$. If the Gram matrix $R_{n+1}^\dagger R_{n+1}$ is positive definite, choose a square matrix $B_{n+1}$ and a new block by
\begin{equation}
B_{n+1}^\dagger B_{n+1}=R_{n+1}^\dagger R_{n+1},\qquad
U_{n+1}=R_{n+1}B_{n+1}^{-1}.
\label{eq:B}
\end{equation}
The positive square root of the Gram matrix is one possible $B_{n+1}$. Equations (\ref{eq:R}) and (\ref{eq:B}) together read
\begin{equation}
HU_n=U_nA_n+U_{n+1}B_{n+1}+U_{n-1}B_n^\dagger .
\label{eq:rec}
\end{equation}

The new block is normalised, since $U_{n+1}^\dagger U_{n+1}=(B_{n+1}^{-1})^\dagger B_{n+1}^\dagger B_{n+1}B_{n+1}^{-1}=1$. Its orthogonality to the earlier blocks follows by induction. Suppose that $U_0,\dots,U_n$ are mutually orthogonal and normalised, and that (\ref{eq:rec}) holds for every earlier index. Three cases arise.

(i) $U_n^\dagger R_{n+1}=A_n-A_n=0$.

(ii) By (\ref{eq:rec}) at index $n-1$, $U_{n-1}^\dagger HU_n=(HU_{n-1})^\dagger U_n=B_n^\dagger$. Hence $U_{n-1}^\dagger R_{n+1}=B_n^\dagger-B_n^\dagger=0$.

(iii) For $k<n-1$, $HU_k$ is a combination of blocks with index at most $k+1<n$. Hence $U_k^\dagger R_{n+1}=(HU_k)^\dagger U_n=0$.

If the Gram matrix has a rank $r$ that is smaller than its size but not zero, take $B_{n+1}$ with $r$ linearly independent rows, still obeying $B_{n+1}^\dagger B_{n+1}=R_{n+1}^\dagger R_{n+1}$, and set
\begin{equation}
U_{n+1}=R_{n+1}B_{n+1}^\dagger(B_{n+1}B_{n+1}^\dagger)^{-1}.
\label{eq:defl}
\end{equation}
This block has $r$ orthonormal columns. The matrix $B_{n+1}^\dagger(B_{n+1}B_{n+1}^\dagger)^{-1}B_{n+1}$ projects onto the orthogonal complement of the null space of $B_{n+1}$, and $R_{n+1}$ vanishes on that null space, so $U_{n+1}B_{n+1}=R_{n+1}$ and (\ref{eq:rec}) survives. Each level adds at least one column to an orthonormal set in $D$ dimensions. The recursion therefore ends with $R_L=0$ at some $L\le D$.

\subsection{The matrix continued fraction}

Collect the blocks in $U=(U_0,\dots,U_{L-1})$. Because $R_L=0$, (\ref{eq:rec}) becomes $HU=UT$ with the Hermitian block-tridiagonal matrix
\begin{equation}
T=\begin{pmatrix}
A_0&B_1^\dagger& & \\
B_1&A_1&B_2^\dagger& \\
 &B_2&A_2&\ddots\\
 & &\ddots&\ddots
\end{pmatrix}.
\label{eq:T}
\end{equation}
Then $(E-H)U=U(E-T)$, so $(E-H)^{-1}U=U(E-T)^{-1}$. Multiplying by $U_0^\dagger$ from the left and taking the first block column shows that $G(E)$ is the first diagonal block of $(E-T)^{-1}$.

Take $\mathrm{Im}\,E\neq0$. Let $T_n$ be the part of $T$ with block indices $n,\dots,L-1$, and let $g_n$ be the first diagonal block of $(E-T_n)^{-1}$. This inverse exists because $T_n$ is Hermitian. The first block column $X$ of the inverse satisfies
\begin{equation}
(E-A_n)X_n-B_{n+1}^\dagger X_{n+1}=1 .
\label{eq:first}
\end{equation}
The remaining rows say that $E-T_{n+1}$, acting on $(X_{n+1},X_{n+2},\dots)$, gives $B_{n+1}X_n$ in the first block and zero below. Therefore $X_{n+1}=g_{n+1}B_{n+1}X_n$. Inserting this in (\ref{eq:first}), with $X_n=g_n$, gives
\begin{equation}
g_n=\left[E-A_n-B_{n+1}^\dagger\,g_{n+1}\,B_{n+1}\right]^{-1},\qquad
g_{L-1}=(E-A_{L-1})^{-1}.
\label{eq:g}
\end{equation}
Iteration from $G=g_0$ yields the matrix continued fraction
\begin{equation}
G(E)=\Bigl[E-A_0-B_1^\dagger\bigl[E-A_1-B_2^\dagger[E-A_2-\cdots]^{-1}B_2\bigr]^{-1}B_1\Bigr]^{-1}.
\label{eq:cf}
\end{equation}
The matrices do not commute in general, so the order of the factors matters. Both sides are rational in $E$, and the identity extends to real $E$ wherever the inverses exist.

\subsection{Moments conserved by $N$ levels}

Let $N<L$. Keep $A_0,\dots,A_{N-1}$ and $B_1,\dots,B_{N-1}$, and call the truncated matrix $T^{(N)}$ and its Green function $G^{(N)}$. Write $V=(U_0,\dots,U_{N-1})$, and let $e_j$ be the block column with a unit matrix in block $j$ and zeros elsewhere. Equation (\ref{eq:rec}) gives
\begin{equation}
HV=VT^{(N)}+U_NB_Ne_{N-1}^\dagger .
\label{eq:leak}
\end{equation}
One factor $T^{(N)}$ raises the block index by at most one, so $(T^{(N)})^ke_0$ has no component in block $N-1$ for $k\le N-2$. Repeated use of (\ref{eq:leak}) then gives
\begin{equation}
H^kU_0=V(T^{(N)})^ke_0\quad(0\le k\le N-1).
\label{eq:pow}
\end{equation}
In the next power the last block is reached along one path, $e_{N-1}^\dagger(T^{(N)})^{N-1}e_0=B_{N-1}\cdots B_1$, so
\begin{equation}
H^NU_0=V(T^{(N)})^Ne_0+U_NC_N,\qquad C_N=B_N\cdots B_1 .
\label{eq:powN}
\end{equation}
Write $\mu_{j+k}=(H^jU_0)^\dagger(H^kU_0)$ with $j\le N-1$ and $k\le N$. The left factor lies in the span of $V$ and is orthogonal to $U_N$, so the term with $C_N$ drops out. Hence
\begin{equation}
\mu_k=e_0^\dagger(T^{(N)})^ke_0,\qquad k=0,1,\dots,2N-1 .
\label{eq:cons}
\end{equation}
For $j=k=N$ the term with $C_N$ contributes to both factors, and
\begin{equation}
\mu_{2N}-e_0^\dagger(T^{(N)})^{2N}e_0=C_N^\dagger C_N .
\label{eq:miss}
\end{equation}
Each $B_n$ has linearly independent rows, so $C_N\neq0$. Thus $N$ levels conserve the first $2N$ matrix moments, $\mu_0$ to $\mu_{2N-1}$, with all their off-diagonal elements, and the next moment is too small by a positive semidefinite matrix.

\subsection{Rotation of the starting block}

Replace $U_0$ by $U_0'=U_0\Omega$ with a unitary $m\times m$ matrix $\Omega$. Then $A_0'=\Omega^\dagger A_0\Omega$ and $R_1'=R_1\Omega$. The choice $B_1'=B_1\Omega$ satisfies (\ref{eq:B}) and leaves $U_1$ and all later quantities unchanged. Inserting this in the truncated fraction gives, for every $N$,
\begin{equation}
G'^{(N)}(E)=\Omega^\dagger G^{(N)}(E)\,\Omega .
\label{eq:cov}
\end{equation}
The choice of $B_n$ has no influence either. Two choices differ by a unitary factor, $B_n\to\Lambda B_n$, which entails $U_n\to U_n\Lambda^\dagger$, $A_n\to\Lambda A_n\Lambda^\dagger$ and $B_{n+1}\to B_{n+1}\Lambda^\dagger$. In (\ref{eq:g}) this changes $g_n$ into $\Lambda g_n\Lambda^\dagger$, and $B_n^\dagger g_nB_n$ stays the same.

\subsection{Density matrix and bond orders}

At zero temperature, with the Fermi energy $E_F$ between eigenvalues, the density matrix per spin is
\begin{equation}
\rho_{\alpha\beta}=\int_{-\infty}^{E_F}n_{\alpha\beta}(E)\,dE
=\sum_{E_i<E_F}\langle\alpha|i\rangle\langle i|\beta\rangle .
\label{eq:rho}
\end{equation}
It also follows from $G$ on a vertical line in the complex plane. For $x\neq0$ the imaginary part of $(x+iy)^{-1}$ is odd in $y$ and cancels between $y$ and $-y$, while the real part integrates to $\pi\,\mathrm{sgn}\,x$. With $x=E_F-E_i$ and symmetric limits,
\begin{equation}
\rho=\frac12+\frac1{2\pi}\int_{-\infty}^{\infty}G(E_F+iy)\,dy .
\label{eq:line}
\end{equation}

For real orbitals $\alpha$ and $\beta$ on different atoms and two equally occupied spins, the bond order is defined as $\Theta_{\alpha\beta}=2\,\mathrm{Re}\,\rho_{\alpha\beta}$. An off-diagonal element of $G$ yields it when the starting block contains orbitals of both atoms. As a check, take two orbitals at energy zero with hopping $-b$, $b>0$, and $E_F=0$. Then $G_{12}(iy)=b/(y^2+b^2)$, so $\rho_{12}=1/2$ and $\Theta_{12}=1$.

If the block covers a single atom, the off-diagonal elements of $G$ yield those of the density matrix within that atom. The bonds then enter as a sum. Since $U_0^\dagger H|i\rangle=E_iU_0^\dagger|i\rangle$,
\begin{equation}
2\,\mathrm{Tr}\int_{-\infty}^{E_F}E\,n(E)\,dE
=2\,\mathrm{Tr}(A_0\rho)+\sum_{\alpha}\sum_{\beta}H_{\alpha\beta}\Theta_{\beta\alpha},
\label{eq:bond}
\end{equation}
where $\alpha$ runs over the orbitals of the atom, $\beta$ over those of all other atoms, and $H$ is real.

\subsection{Two levels from four moments}

For $N=2$ no square root is needed. From $R_1=HU_0-U_0A_0$ and $A_0=\mu_1$,
\begin{align}
S&=R_1^\dagger R_1=\mu_2-\mu_1^2,\label{eq:S}\\
K&=R_1^\dagger HR_1=\mu_3-\mu_2\mu_1-\mu_1\mu_2+\mu_1^3 .\label{eq:K}
\end{align}
Because $R_1=U_1B_1$, these are $S=B_1^\dagger B_1$ and $K=B_1^\dagger A_1B_1$. For invertible $B_1$ it follows that $(E-A_1)^{-1}=B_1(ES-K)^{-1}B_1^\dagger$, and
\begin{equation}
G^{(2)}(E)=\left[E-\mu_1-S(ES-K)^{-1}S\right]^{-1}.
\label{eq:G2}
\end{equation}

Let $\mu_1=0$ and let the block have two orbitals, with $2\times2$ matrices $s$ and $k$ in place of $S$ and $K$. With $a=s^{-1}k$ one has $s(Es-k)^{-1}s=s(E-a)^{-1}$, and therefore
\begin{equation}
G^{(2)}(E)=(E-a)\,Q(E)^{-1},\qquad Q(E)=E^2-Ea-s .
\label{eq:Q}
\end{equation}
The determinant of $Q(E)$ equals that of $E-T^{(2)}$, so its four roots $E_p$ are real. The inverse of a $2\times2$ matrix is $(\mathrm{Tr}\,Q-Q)/\det Q$. For distinct roots the residue of $G^{(2)}$ at $E_p$ is thus
\begin{equation}
W_p=\frac{(E_p-a)\left[\mathrm{Tr}\,Q(E_p)-Q(E_p)\right]}{\prod_{q\neq p}(E_p-E_q)},\qquad
\rho=\sum_{E_p<E_F}W_p .
\label{eq:W}
\end{equation}

\subsection{Illustration: a site next to a vacancy in bcc molybdenum}

The model represents the $d$ electrons of bcc molybdenum. One atom is removed, the others stay at their lattice sites, and the starting block holds the five $d$ orbitals of an atom whose missing nearest neighbour lies in the direction $[111]$. All $d$ orbitals have the same energy, which is set to zero. The two-centre hopping integrals between nearest neighbours are assumed to be $V_\sigma=-1.2$ eV, $V_\pi=0.8$ eV and $V_\delta=-0.2$ eV. Those between second neighbours are assumed to be smaller by the factor $0.5$, and more distant hopping is set to zero. The Fermi energy is assumed to be $E_F=0$. The numbers below are properties of this model.

Let $L$ be the orbital angular momentum in units of $\hbar$ within the $d$ shell, and let $M=(L\cdot\hat d)^2$ for a bond along the unit vector $\hat d$. The eigenvalues $0$, $1$ and $4$ of $M$ belong to $\sigma$, $\pi$ and $\delta$ orbitals about the bond. The hopping matrix is the corresponding sum of projectors,
\begin{equation}
t(\hat d)=V_\sigma\frac{(1-M)(4-M)}4+V_\pi\frac{M(4-M)}3+V_\delta\frac{M(M-1)}{12}.
\label{eq:hop}
\end{equation}

With zero orbital energies $\mu_1=0$, so $S=\mu_2$ and $K=\mu_3$. These are sums over closed paths from the site, labelled 0,
\begin{equation}
\mu_2=\sum_jt_{0j}t_{j0},\qquad \mu_3=\sum_{j,l}t_{0j}t_{jl}t_{l0},
\label{eq:paths}
\end{equation}
where the vacancy is left out. Both $j$ and $l$ are neighbours of the site, so a cluster that contains the 7 remaining nearest and the 6 second neighbours gives the same $\mu_2$ and $\mu_3$ as any larger crystal with this vacancy.

The remaining symmetry operations are the threefold rotations about $[111]$ and three mirror planes. They divide the $d$ shell into one invariant orbital $|0\rangle=(|xy\rangle+|yz\rangle+|zx\rangle)/\sqrt3$ and two doublets. Orbitals that are even under exchange of $x$ and $y$ represent the doublets,
\begin{equation}
|t\rangle=\frac{2|xy\rangle-|yz\rangle-|zx\rangle}{\sqrt6},\qquad |e\rangle=|3z^2-r^2\rangle .
\label{eq:te}
\end{equation}
Their partners $(|yz\rangle-|zx\rangle)/\sqrt2$ and $|x^2-y^2\rangle$ have the same $2\times2$ matrices by Schur's lemma. Symmetry forbids coupling between $|0\rangle$ and the doublets but allows it between $|t\rangle$ and $|e\rangle$.

In the basis $(|t\rangle,|e\rangle)$, (\ref{eq:paths}) gives
\begin{equation}
s=\begin{pmatrix}5.54&0.283\\0.283&4.19\end{pmatrix}\mathrm{eV}^2,\qquad
k=\begin{pmatrix}0.822&-0.922\\-0.922&-6.24\end{pmatrix}\mathrm{eV}^3 .
\label{eq:sk}
\end{equation}
The off-diagonal element of $s$ can be checked by hand. In the full cubic surroundings $\mu_2$ does not couple $|t\rangle$ to $|e\rangle$, so the element is that of $-t(\hat d)^2$ for the missing bond. With $\langle t|M|e\rangle=\sqrt2$ this is $s_{te}=(\sqrt2/3)(V_\pi^2-V_\delta^2)$.

The commutator $sk-ks$ has the off-diagonal element $-3.24$ eV$^5$. As it is not zero, no fixed rotation makes $s$ and $k$ diagonal together. Since $s$ and $k$ are the coefficients of $E^{-3}$ and $E^{-4}$ in the expansion of $G$ at large $E$, no energy-independent choice of orbitals makes $G$ diagonal at all energies.

The roots of $\det Q$ are $-2.95$, $-2.24$, $1.44$ and $2.43$ eV, each occurring once for either partner. The first two are occupied, and (\ref{eq:W}) gives
\begin{equation}
\rho=\begin{pmatrix}0.5173&-0.0144\\-0.0144&0.3303\end{pmatrix}.
\label{eq:rhonum}
\end{equation}
The line integral (\ref{eq:line}) reproduces the off-diagonal element. Covariance transfers it to the cubic axes: because $\langle t|xy\rangle=2/\sqrt6$ and $|0\rangle$ does not couple to $|e\rangle$, the element between $|xy\rangle$ and $|3z^2-r^2\rangle$ is $2\rho_{te}/\sqrt6=-0.0118$.

For $|0\rangle$ the matrices reduce to the numbers $s_0=4.34$ eV$^2$ and $k_0=-1.21$ eV$^3$. The poles solve $E^2-(k_0/s_0)E-s_0=0$ and lie at $E_-=-2.23$ eV and $E_+=1.95$ eV. The occupied weight is the residue at the lower one, $w_0=E_+/(E_+-E_-)=0.467$.

With two spins and two partners, the site holds
\begin{equation}
2\,(2\,\mathrm{Tr}\,\rho+w_0)=4.32
\label{eq:nd}
\end{equation}
$d$ electrons. The sum of hopping integrals times bond orders in (\ref{eq:bond}), where $A_0=0$, is
\begin{equation}
2\Bigl(2\sum_{E_p<0}E_p\,\mathrm{Tr}\,W_p+w_0E_-\Bigr)=-10.6\ \mathrm{eV}.
\label{eq:eb}
\end{equation}
Both values are those of the two-level fraction, which conserves the matrix moments $\mu_0$ to $\mu_3$ of the model site.